# Chebyshev Density of States of an Amorphous Oxide: Bias and Noise

## What symmetry and dimensions fix

A density of states per site has the dimension of inverse energy. Suppose that it is wanted at energy resolution $\eta$, from $N$ sites and $R$ random vectors, with a kernel of small width $\sigma$. Two errors arise, and their forms can be found before any calculation.

The kernel used below is even in its natural variable, an angle, so a first-order shift in that angle cancels. If the curvature of the map from angle to energy can be neglected, the leading bias is proportional to $\sigma^2$ times a second derivative of the density $D$, and $\sigma^2D''$ has the right dimension. It contains no $R$.

For vectors of random signs, the noise comes from products of two different components. Reversing the sign of one component reverses such a product but leaves the distribution of the vectors unchanged. The noise therefore has zero mean about the kernel-broadened density. Independent vectors make its variance proportional to $1/R$, and self-averaging over sites adds a factor $1/N$. The remaining factor has dimension inverse energy squared. For a narrow window it is linear in the number of levels, which leaves $D/\eta$. Hence

$$\text{bias}\sim\sigma^2D'',\qquad \text{noise}\sim\sqrt{\frac{D}{NR\,\eta}} .$$

The coefficients and the limits of these forms remain to be derived.

## A target that a finite sample possesses

Let $H$ be a real symmetric $N\times N$ Hamiltonian with levels $E_k$ and normalized states $\psi_k$. Its density of states is a comb of delta functions, from which a smooth curve has no meaningful pointwise error. We therefore fix a resolution and define the target

$$D(E)=\frac1N\sum_kG_\eta(E-E_k),\qquad G_\eta(u)=\frac{e^{-u^2/2\eta^2}}{\sqrt{2\pi}\,\eta}.$$

Chebyshev polynomials need a spectrum inside $(-1,1)$. Set $\tilde H=(H-b)/a$, $x=(E-b)/a=\cos\theta$ and $T_n(\cos\theta)=\cos n\theta$. If a level falls outside this interval, $T_n$ grows exponentially with $n$ and the method fails, so $a$ includes a safety margin.

At fixed $E$, expand the window in $x$:

$$W(x)=G_\eta(E-ax-b)=\sum_{n\ge0}c_nT_n(x).$$

Averaging over the levels gives

$$D=\sum_{n\ge0}c_n\mu_n,\qquad \mu_n=\frac1N\operatorname{Tr}T_n(\tilde H).$$

The kernel polynomial method keeps $M$ moments and damps them by factors $g_n$:

$$D_M=\sum_{n=0}^{M-1}g_nc_n\mu_n .$$

This is the usual kernel polynomial density averaged over the window $G_\eta$.

## The kernel and its width

Truncation without damping can produce negative densities. To exclude them, take the squared modulus

$$F(\phi)=\frac1{2\pi}\left|\sum_{\nu=1}^{M}a_\nu e^{i\nu\phi}\right|^2
=\frac1{2\pi}\left[1+2\sum_{n=1}^{M-1}g_n\cos n\phi\right],$$

with $g_n=\sum_\nu a_\nu a_{\nu+n}$ and $g_0=1$. The Jackson choice is $a_\nu=\sqrt{2/(M+1)}\,\sin q\nu$, where $q=\pi/(M+1)$. The identity $2\sin A\sin B=\cos(A-B)-\cos(A+B)$ gives

$$g_n=\frac1{M+1}\left[(M-n)\cos nq-\sum_{\nu=1}^{M-n}\cos q(2\nu+n)\right].$$

The last sum is geometric and equals $\sin[(M-n)q]\cos[(M+1)q]/\sin q$. Since $(M+1)q=\pi$, the cosine is $-1$ and the sine is $\sin[(n+1)q]$. Expanding $\sin[(n+1)q]$ yields

$$g_n=\frac{(M-n+1)\cos nq+\sin nq\cot q}{M+1}.$$

In particular $g_1=\cos q$ and $g_2=(M\cos2q+1)/(M+1)$.

A single level at $x'$ becomes the distribution

$$\frac{1}{\pi\sqrt{1-x^2}}\left[1+2\sum_{n=1}^{M-1}g_nT_n(x)T_n(x')\right].$$

Orthogonality gives $\langle T_n\rangle=g_nT_n(x')$. Its mean is thus $x'\cos q$. Because $x^2=(1+T_2)/2$, its variance is

$$\frac{1-g_2}{2}+x'^2(g_2-g_1^2).$$

Inserting $1-g_2=2M\sin^2q/(M+1)$ and $g_2-\cos^2q=-(M-1)\sin^2q/(M+1)$, we find

$$\frac{\sigma^2}{a^2}=\sin^2q\;\frac{M-x'^2(M-1)}{M+1}.$$

For large $M$, away from the ends of the interval, $\sigma\simeq\pi a\sin\theta/M$. The resolution is finer near the ends because equal steps in $\theta$ are shorter steps in energy there.

## Kernel bias of a finite spectrum

For fixed $n$ and small $q$, use $\cot q=1/q-q/3+\dots$ and expand the sine and cosine:

$$\sin nq\cot q=n-\frac{nq^2}{3}-\frac{n^3q^2}{6}+\dots,$$

$$(M+1-n)\cos nq=(M+1-n)-\frac{(M+1)n^2q^2}{2}+\frac{n^3q^2}{2}+\dots$$

Add the two lines, divide by $M+1$, and replace $1/(M+1)$ by $q/\pi$ in the cubic term:

$$1-g_n=\frac{n^2q^2}{2}-\frac{(n^3-n)q^3}{3\pi}+\dots$$

If $c_n$ is negligible for $n\ge M$, the bias $B_M=D_M-D$ equals $-\sum_n(1-g_n)c_n\mu_n$. Two derivatives of $W(\cos\theta)=\sum c_n\cos n\theta$ with respect to $\theta$ bring down $-n^2$. Therefore, to leading order,

$$B_M\simeq\frac{q^2}{2N}\sum_k\left.\frac{\partial^2W}{\partial\theta^2}\right|_{\theta_k},\qquad
\frac{\partial^2W}{\partial\theta^2}=(1-x^2)W_{xx}-xW_x .$$

The second formula follows from $d/d\theta=-\sin\theta\,d/dx$, applied twice. The derivatives act on the chosen window, so the comb itself need not be smooth. When $\sin\theta$ varies little across the window and the $W_x$ term is small, $W_{xx}=a^2G_\eta''$ turns the law into $B_M\simeq\tfrac12\sigma^2D''$, the form given at the start. Evenness in $\theta$ does not remove the $W_x$ term, so the comparisons below use the full law. Broadening lowers peaks and fills valleys.

The cubic term changes the contribution of order $n$ by a relative amount of about $2n/(3M)$. The orders that matter follow from the coefficients. Near $E$, the window is a Gaussian in $\theta$ of width $\eta/(a\sin\theta_E)$, so for $n\ge1$

$$c_n\simeq\frac{2\cos n\theta_E}{\pi a\sin\theta_E}\exp\left[-\frac{n^2\eta^2}{2a^2\sin^2\theta_E}\right].$$

Relevant orders extend to a few times $a\sin\theta_E/\eta$. The bias law needs $M$ well above this value. If the kernel is as wide as the window, the leading term is only a rough guide.

## Random-vector noise

Let the components of $v$ be independent signs $v_i=\pm1$, and let $F=\sum_{n<M}g_nc_nT_n(\tilde H)$ now denote the matrix representing the damped window. Since $v_i^2=1$,

$$\frac{v^{\mathsf T}Fv}{N}=\frac1N\sum_iF_{ii}+\frac2N\sum_{i<j}F_{ij}v_iv_j .$$

The first term is $D_M$. In the second, each product $v_iv_j$ has mean zero and variance one, and products for different pairs are uncorrelated because some sign is left unpaired. The one-vector variance is therefore

$$V_M=\frac4{N^2}\sum_{i<j}F_{ij}^2=\frac2{N^2}\left[\operatorname{Tr}F^2-\sum_iF_{ii}^2\right].$$

The estimate $D_{MR}$ is the mean over $R$ independent vectors. Write its error as $B_M+\delta$, with $\langle\delta\rangle=0$ and $\langle\delta^2\rangle=V_M/R$. The cross term $2B_M\langle\delta\rangle$ vanishes, so for fixed $H$

$$\left\langle(D_{MR}-D)^2\right\rangle=B_M^2+\frac{V_M}{R}.$$

More vectors cannot reduce the first term. Enumeration of all 1024 sign vectors on a ten-site cluster of the model below confirmed the variance formula, and this sum for $R=2$, to a relative accuracy of $10^{-8}$.

A simple bound comes from the undamped window. Squaring the Gaussian gives $G_\eta^2=G_{\eta/\sqrt2}/(2\sqrt\pi\,\eta)$. Dropping the negative diagonal term,

$$V\le\frac{D_{\eta/\sqrt2}(E)}{\sqrt\pi\,\eta N},$$

where the subscript on $D$ denotes its resolution. This supplies the coefficient of the opening estimate.

The opposite limit is one isolated state. With $F=\psi\psi^{\mathsf T}$, the variance of $(v\cdot\psi)^2$ is $2(1-\sum_i\psi_i^4)$. It vanishes for a state on one site, whereas a state spread over many sites has a standard deviation near $\sqrt2$ times its mean count of one.

## The limit without a window

If the kernel polynomial density itself is used, a smaller kernel width also means fewer levels under the kernel. Its matrix function at level $k$ is $[F(\theta-\theta_k)+F(\theta+\theta_k)]/(a\sin\theta)$, with $F(\phi)$ the scalar kernel. Away from the ends the second term is negligible. For a density $\rho$ that is smooth on the kernel width and contains many levels there, replace the sum over levels by an integral, with $dE'=a\sin\theta'\,d\theta'$:

$$\frac{\operatorname{Tr}F^2}{N}\simeq\frac{\rho}{a\sin\theta}\int F(\phi)^2d\phi .$$

Parseval's theorem gives $\int F^2d\phi=(1+2\sum g_n^2)/2\pi$. For large $M$, set $u=n/M$, so that $g\to(1-u)\cos\pi u+\sin(\pi u)/\pi$. The integral of $g^2$ over $0<u<1$ has three parts: the squared cosine term gives $1/6+1/(4\pi^2)$, the cross term $1/(2\pi^2)$, and the squared sine term $1/(2\pi^2)$. Thus

$$\int F^2d\phi\simeq\kappa M,\qquad \kappa=\frac1{6\pi}+\frac5{4\pi^3}=0.0934 .$$

Without a window, the trace part of the variance is $2\kappa M\rho/(Na\sin\theta)$. As long as $\rho$ is smooth on the kernel width, bias falls with $M$ while noise rises. Once the kernel resolves the level structure of a finite sample, even the exact trace departs further from a smooth curve as $M$ grows. With $\eta$ fixed, the noise instead approaches that of the undamped window.

## The algorithm, with both errors measured

For each random vector set $\alpha_0=v$, $\alpha_1=\tilde Hv$ and $\alpha_{n+1}=2\tilde H\alpha_n-\alpha_{n-1}$, so that $\alpha_n=T_n(\tilde H)v$. The identity $2T_mT_n=T_{m+n}+T_{|m-n|}$ and the symmetry of $\tilde H$ give

$$v\cdot T_{2n}v=2\alpha_n\cdot\alpha_n-v\cdot v,$$

$$v\cdot T_{2n+1}v=2\alpha_{n+1}\cdot\alpha_n-\alpha_1\cdot v .$$

Thus $M$ moments cost $M/2$ matrix multiplications per vector. The procedure is:

1. Bound the spectrum, choose $a$ and $b$, and choose $\eta$.
2. Compute the moments $m_n^{(r)}=v_r\cdot T_nv_r/N$ and store them separately for each vector $r$.
3. Form $\sum g_nc_nm_n^{(r)}$. Its mean is the damped estimate; its standard deviation divided by $\sqrt R$ is the standard error.
4. Form $\sum(g_n-1)c_nm_n^{(r)}$ from the same vectors. Its mean estimates the kernel bias, and its scatter gives the uncertainty of that estimate.
5. Where the estimated bias is well above its own error, subtract it. The result is the undamped sum $\sum_{n<M}c_nm_n$. This sum can have more noise than the damped one, so the subtraction does not pay where the bias is unresolved.

Step 4 works because damped and undamped sums share most of their noise, which cancels in the difference. Since $|m_n^{(r)}|\le1$, the omitted terms contribute at most $\sum_{n\ge M}|c_n|$. If this bound is not small, $M$ is too small for the chosen $\eta$ and the undamped sum may ring. The damped sum cannot become negative, since its kernel and window are both positive, but its bias has not been measured and may exceed the truncation error of the undamped sum.

## An amorphous cation network

The example has one orbital on each of 800 cation sites in a periodic box of edge 3.063 nm. Random points are pushed apart by a soft repulsion of range 0.33 nm, which leaves a smallest separation of 0.328 nm. Pairs closer than 0.60 nm have hopping $-t_0e^{-(r-d)/\lambda}$, with $t_0=0.25$ eV, $d=0.33$ nm and $\lambda=0.06$ nm. Site energies are Gaussian with mean zero and standard deviation 0.20 eV.

The levels run from $-2.044$ to 1.048 eV. With a five per cent margin,

$$a=1.05\times\frac{1.048+2.044}{2}\ \text{eV}\simeq1.623\ \text{eV}.$$

We take $\eta=0.08$ eV, $M=128$ and $R=40$, which costs $64\times40=2560$ matrix-vector products. Near the centre of the interval, $M\eta/a=6.3$ and the Gaussian factor in $c_M$ is $e^{-19.9}\simeq2\times10^{-9}$. The computed bounds on the omitted terms are below $10^{-9}$ per eV and site at all three energies studied.

Full diagonalization supplies the reference values. Densities and errors are in states per eV and site, for one spin.

| Energy (eV) | $-1.74$ | $-0.97$ | $0.13$ |
|---|---|---|---|
| Target | 0.0653 | 0.1549 | 0.5920 |
| Kernel bias | $-0.00007$ | 0.00281 | $-0.00067$ |
| Noise, $R=40$ | 0.0037 | 0.0053 | 0.0098 |
| Estimated bias | $-0.00022$ | 0.0029 | $-0.0004$ |
| Its error | 0.00016 | 0.0005 | 0.0009 |
| Corrected result | 0.0725 | 0.1533 | 0.5995 |

At $-0.97$ eV the root-mean-square error of the damped estimate is

$$\sqrt{0.00281^2+0.00528^2}=0.0060 .$$

Noise equals bias at $R\simeq40(0.00528/0.00281)^2\simeq141$. Beyond that point, more vectors mainly refine a biased number unless the correction is applied. The 40 vectors resolve the bias here: the estimate is about six times its own error. At the median, 0.13 eV, the true bias is smaller than the error of its estimate, so the run can only limit its size. The correction does not pay there: for $R=40$ it raises the root-mean-square error from 0.0098 to 0.0103, whereas at $-0.97$ eV it lowers the error from 0.0060 to 0.0055.

The leading bias law gives 0.00319 at $-0.97$ eV, 13 per cent above the exact 0.00281. A correction of this order is expected, since $2n/(3M)$ is about 0.10 for $n=a/\eta\simeq20$. Over the band, the rms difference between exact bias and law, relative to the rms law, is 0.0136 at $M=1024$ and 0.0067 at $M=2048$. It halves as the cubic term requires.

At the median, the noise bound can be evaluated with $D_\eta$ in place of the nearly equal $D_{\eta/\sqrt2}$:

$$\sqrt{\frac{0.592}{1.772\times0.08\times800\times40}}=0.0114 .$$

The exact noise is 0.0098, so the variance is 27 per cent below the bound. Part of this reduction can be traced. The mean of $F_{ii}^2$ is at least the square of its mean, so the diagonal term removes at least a fraction $2\sqrt\pi\,\eta D\simeq0.17$ of the bound. Damping and site-to-site variation of the local density account for the rest.

The corrected result at $-1.74$ eV is high by 0.0072, about twice the predicted noise. Broadening cannot explain this, because the exact bias is only $-0.00007$ and the cut-off terms are negligible. It is a random-vector fluctuation. The variance formula itself is supported by 400 vectors: summed over the band, the measured variance is 1.046 times the prediction. For means of ten vectors, ten times the variance is 0.970 times the prediction.

These low-energy states might be expected to be localized. Their mean participation number, $1/\sum_i\psi_i^4$ averaged over nearby states, is 233 sites, against 240 at the median. Independent Gaussian amplitudes would give $\langle\psi_i^4\rangle=3/N^2$ and hence $N/3=267$ sites. At $-1.74$ eV this box therefore shows no strong localization. It cannot exclude a localization length larger than itself. Only seven levels lie within $\eta$ of this energy, and they are not a disorder tail: the level at $-1.74$ eV has about 70 per cent of its weight in one shell of plane waves of the periodic box.

## Varying one setting at a time

With $\eta=0.08$ eV, the rms bias over the band is 0.0045, 0.0013 and 0.00034 for $M=64$, 128 and 256. The successive reductions, 3.5 and 3.8, approach the asymptotic factor of four. At fixed $R=40$, the windowed noise changes only from 0.0066 to 0.0073 and 0.0075. At fixed $M=128$, it falls from 0.0146 to 0.0073 and 0.0036 as $R$ goes from 10 to 40 and 160.

Without the window, the noise for the same three $M$ and $R=40$ is 0.0088, 0.0129 and 0.0186. It rises slightly faster than $\sqrt M$. The squares explain why: they are $7.81$, $16.66$ and $34.53$ in units of $10^{-5}$, and their differences, 8.85 and 17.87, have a ratio close to two, as do the steps in $M$. The variance is thus close to a term proportional to $M$ minus an apparent constant, here between $1.0\times10^{-5}$ and $1.2\times10^{-5}$. The diagonal term predicts a subtraction of at least $2\overline{D^2}/(NR)=2(0.390)^2/32000=0.95\times10^{-5}$, a lower bound only. Separated exactly, the trace part is 9.12, 18.13 and 36.25, proportional to $M$ within one per cent, and the diagonal part is 1.31, 1.47 and 1.72 in the same units. The subtraction is therefore not constant, but it grows much more slowly than $M$, and its share falls from 14 to 5 per cent.

## A third error: the choice of structure

If a mean over amorphous structures is wanted, one structure has its own error. Let $s^2$ be the variance of the broadened density between structures, and let bars denote means over them. For $S$ independent structures with $R$ fresh vectors each, vector noise is uncorrelated with the structural deviation, so the mean square error is

$$\overline{B_M}^{\,2}+\frac{1}{S}\left(s^2+\frac{\overline{V_M}}R\right).$$

At fixed product $SR$, and if making a structure costs nothing, one vector on each of many structures is best. An expensive structure justifies more vectors.

Eight further structures give a scatter of 0.0069 in the target at the median. Noise matches it at about 80 vectors. For normal statistics, a standard deviation from eight samples is uncertain by roughly a quarter, so this number is only a guide. The 40-vector run on one structure has noise and structural error of similar size; the vector standard error alone would understate the uncertainty of an ensemble mean.

Averaging over structures of one size does not remove the error of the periodic box itself. At $-0.97$ eV the target is 0.155 with a scatter of 0.002 to 0.003 between structures (0.0033 from eight, 0.0021 from twenty others), but eight random twisted boundary conditions on the same structure give a mean of 0.187, and a box of 2200 sites gives 0.179. The kernel bias there falls below 0.0004 in magnitude in the average over twists, and it varies with the structure in boxes of 2200 sites, where two structures give 0.0006 and 0.0008. Most of the valley that produced the bias 0.00281 belongs to the box, not to the bulk density.

## Reading the model beside a real film

The cation density, 27.8 nm$^{-3}$, corresponds to 9.7 g cm$^{-3}$ of HfO$_2$; it and the spacing are rough values for a dense hafnium oxide film. The hopping and disorder are round choices. At the median, the target is $0.592\times27.83\times10^{21}=1.65\times10^{22}$ cm$^{-3}$eV$^{-1}$ for one spin and one orbital. Real cations have five d orbitals, and the lowest manifold usually holds more than one of them, so this number is not the density of states of a real film. If a second manifold lay 2 eV higher, a rough assumption, its bottom would overlap the upper 60 per cent of these levels. A rigid, unmixed copy would add at 0.13 eV only the density found here at $-1.87$ eV, near the band bottom. This is 0.042, about 7 per cent of 0.592 but roughly four times the noise of 40 vectors. The two lower energies would be unaffected. Thermal motion at 300 K, with a 0.02 eV phonon and acting through hopping alone, changes $D$ by about 1 per cent rms relative to its rms value. At 1 MV/cm the potential energy varies by 0.31 eV across the box, nearly four times $\eta$, so energies are best measured from the local potential. Lattice relaxation is also left out. A continuum small-polaron estimate, with permittivities 4 and 20 and radius 0.133 nm, gives 1.1 eV, though a continuum is doubtful at that radius. Moving an electron from the lowest level to a single site of average energy costs about 2.0 eV, but an electron would choose a low site and keep some hopping energy. If the estimate is used as an on-site relaxation energy $E_p$ and $\langle H\rangle-E_p\sum_i\psi_i^4$ is minimized, the best trapped state found lies only about 0.2 eV above the extended one, and about 0.05 eV above it for $E_p=1.3$ eV. The estimate is too rough to decide whether electrons trap themselves in the model, and it says nothing against trapping in a real film. The density computed here describes fixed atoms and is not a spectrum of trapped electrons. None of these changes, and no effect of the box size, is included in the statistical error bars.

## Computed results

```
sites 800, box 3.063 nm, site density 27.83 nm^-3
spacing 0.33 nm, hopping decay 0.06 nm, cutoff 0.6 nm
hopping at spacing 0.25 eV, site-energy sd 0.2 eV
smallest separation 0.3280 nm
mean neighbours within 0.42 nm 8.91
mean-field band mass 0.92 electron masses (rough)
lowest, highest level -2.044, 1.048 eV
scale a 1.6232 eV, centre b -0.4978 eV
resolution eta 0.08 eV, moments M 128, vectors R 40
-- columns: tail, lower band, median; D in 1/(eV site) --
probe energy (eV): -1.74  -0.97  0.13
kernel width sigma (eV): 0.0255  0.0377  0.0363
target D: 0.06534  0.15490  0.59198
target D (1e21 cm^-3 eV^-1): 1.818  4.310  16.473
exact kernel bias: -0.000070  0.002812  -0.000670
leading bias law: -0.000073  0.003191  -0.000653
exact noise, R vectors: 0.003650  0.005283  0.009754
noise bound, R vectors: 0.003783  0.005685  0.011424
run: damped estimate: 0.07230  0.15625  0.59904
run: its standard error: 0.003462  0.006238  0.010133
run: estimated bias: -0.000220  0.002936  -0.000429
run: error of estimated bias: 0.000158  0.000469  0.000861
run: bias-corrected estimate: 0.07252  0.15332  0.59946
run: corrected minus target: 0.007172  -0.001582  0.007484
bound on cut-off terms: 9.0e-14  7.4e-10  2.7e-10
structure scatter (8 samples): 0.001829  0.003308  0.006896
vectors where noise = scatter: 159.3  102.1  80.0
mean participation (sites): 233.3  236.0  239.6
-- rms over the band, 1/(eV site) --
target D 0.39037
bias at M = 64, 128, 256: 0.004493  0.001290  0.000344
noise at R = 10, 40, 160: 0.014598  0.007299  0.003649
windowed noise, M = 64, 128, 256: 0.006583  0.007299  0.007549
unwindowed noise, M = 64, 128, 256: 0.008837  0.012907  0.018582
structure scatter 0.008376
-- checks --
bias-law relative miss, M = 1024, 2048: 0.0136  0.0067
measured/predicted variance, 400 vectors 1.046
same for means of 10 vectors, times 10 0.970
unwindowed noise constant kappa 0.09337
-- neglected effects (rough inputs) --
inputs: 300 K, phonon 0.02 eV, cation mass 178 u
thermal displacement per axis 0.0040 nm
relative rms change of D by thermal hopping 0.0103
levels overlapped by d manifold 2.0 eV higher 0.596
permittivities 4 and 20, polaron radius 0.133 nm
continuum small-polaron energy 1.08 eV
potential drop over box at 1.0 MV/cm 0.306 eV
```
